**Ion tilt from inclined sheath equipotentials at a wafer edge**

The program tests the relation $v_x=dS/dx$, where $v_x$ is the sideways landing velocity and $S$ is the integral of ion speed along its path. For a slowly varying Child sheath of thickness $s$ and voltage $V$, this gives $\tan\theta=\tfrac35s'+\tfrac3{10}sV'/V$, where $\theta$ is the tilt towards the ring. Newtonian rays with slopes of $10^{-3}$ are asserted to reproduce both coefficients, and the tilt produced by straight inclined equipotentials, within 1%. In a two-dimensional Poisson and ion-ray calculation, the sideways landing velocity on the wafer is asserted to match the action gradient within 3% of the peak sideways velocity, the ratio of lateral to vertical field at one point to match the equipotential slope there within 5%, and the integrated sideways velocity to match planar theory within 4%. Further assertions cover convergence, the direction of tilt for flush and worn rings, and a reduction of the worn-ring tilt at 1 mm to below 40% by the compensating voltage. The output gives tilts at 1 mm inside the edge of 2.10° for a flush ring at 360 V, −1.95° for a ring worn by 0.3 mm at 300 V, and −0.13° for the worn ring at 367 V. It also sizes thermal spread, collisions, ion transit time and wafer-edge curvature for the same example.

## Numerical check

```python
"""
Result under test: ions crossing a static collisionless sheath land with
sideways velocity v_x = dS/dx, where S is the integral of speed along the ray.
For a gradual Child sheath this gives
    tan(tilt) = (3/5) ds/dx + (3/10) (s/V) dV/dx.
Across a flush wafer/ring boundary, integral(v_x dx) = S_ring - S_wafer.

Symbols: x points from wafer to ring, z upwards, s is sheath thickness,
V is the sheath voltage and phi the potential relative to the plasma.
The two-dimensional calculation measures length in Debye lengths, potential
in electron temperatures and speed in ion sound speeds.
Positive tilt means motion towards the ring.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import cumulative_trapezoid, solve_ivp, trapezoid
from scipy.interpolate import CubicSpline
from scipy.sparse import diags, identity, kron
from scipy.sparse.linalg import spsolve

# Model inputs
electron_temp = 3.0              # eV
density = 3.0e16                 # m^-3
wafer_volts = 300.0
ring_volts = 360.0
ion_mass = 40.0 * const.atomic_mass
entry_speed = 1.2                # ion sound speeds, above the Bohm minimum
gap_mm = 0.3
wear_mm = 0.3
hole_depth_nm = 5000.0
wafer_radius_mm = 150.0
ion_temp = 0.05                  # eV
pressure_mtorr = 5.0
gas_temp = 400.0                 # K
cross_section_cm2 = 5.0e-15
pulse_ns = 1000.0

debye_mm = 1e3 * np.sqrt(
    const.epsilon_0 * electron_temp / (const.e * density))
sound_speed = np.sqrt(const.e * electron_temp / ion_mass)
v_wafer = wafer_volts / electron_temp
v_ring = ring_volts / electron_temp


# Newtonian rays in prescribed, slowly varying Child potentials
def child_ray_tilt(thickness_slope, voltage_slope):
    def motion(_, state):
        xpos, height, vx, vz = state
        thick = 1 + thickness_slope * xpos
        volt = 1 + voltage_slope * xpos
        u = max(1 - height / thick, 0.0)
        force_x = (voltage_slope * u**(4 / 3)
                   + volt * (4 / 3) * u**(1 / 3)
                   * height * thickness_slope / thick**2)
        force_z = -volt * (4 / 3) * u**(1 / 3) / thick
        return [vx, vz, force_x, force_z]

    def landing(_, state):
        return state[1]

    landing.terminal = True
    landing.direction = -1
    initial_depth = 1e-6
    initial_speed = np.sqrt(2 * initial_depth**(4 / 3))
    start = [0.0, 1 - initial_depth,
             thickness_slope * initial_speed, -initial_speed]
    ray = solve_ivp(motion, (0, 5), start, events=landing,
                    method="DOP853", rtol=1e-9, atol=1e-13)
    assert len(ray.y_events[0]) == 1
    final = ray.y_events[0][0]
    return -final[2] / final[3]


small = 1e-3
thickness_coefficient = child_ray_tilt(small, 0) / small
voltage_coefficient = child_ray_tilt(0, small) / small
straight_coefficient = child_ray_tilt(small, 4 * small / 3) / small
# Tolerances allow for second-order slope terms and the finite start depth.
assert abs(thickness_coefficient - 3 / 5) < 0.006
assert abs(voltage_coefficient - 3 / 10) < 0.003
assert abs(straight_coefficient - 1) < 0.01

# Planar sheath from the first integral of Poisson's equation
volt_table = np.geomspace(1e-3, 300, 6000)
field_table = np.sqrt(2 * (
    np.exp(-volt_table) - 1 + entry_speed**2
    * (np.sqrt(1 + 2 * volt_table / entry_speed**2) - 1)))
speed_table = np.sqrt(entry_speed**2 + 2 * volt_table)
log_volt = np.log(volt_table)
depth_table = cumulative_trapezoid(
    volt_table / field_table, log_volt, initial=0)
action_table = cumulative_trapezoid(
    (speed_table - entry_speed) * volt_table / field_table,
    log_volt, initial=0)
time_table = cumulative_trapezoid(
    volt_table / (field_table * speed_table), log_volt, initial=0)


def planar(table, voltage):
    return np.interp(voltage, volt_table, table)


def thickness(voltage):
    """Distance from the surface to the point one electron temperature down."""
    return planar(depth_table, voltage) - planar(depth_table, 1.0)


wear = wear_mm / debye_mm
v_compensated = np.interp(
    planar(depth_table, v_wafer) + wear, depth_table, volt_table)

# Two-dimensional grid
dx_mm, dz_mm = 0.075, 0.0375
dx, dz = dx_mm / debye_mm, dz_mm / debye_mm
x = np.arange(-80, 81) * dx
z = np.arange(93) * dz
nx, nz = len(x), len(z)
half_gap = gap_mm / (2 * debye_mm)
wear_steps = round(wear_mm / dz_mm)
second_x = diags([np.ones(nx - 1), -2 * np.ones(nx), np.ones(nx - 1)],
                 [-1, 0, 1]).tolil()
second_x[0, 1] = 2
second_x[-1, -2] = 2
second_z = diags([np.ones(nz - 1), -2 * np.ones(nz), np.ones(nz - 1)],
                 [-1, 0, 1])
laplacian = (kron(second_x.tocsr(), identity(nz)) / dx**2
             + kron(identity(nx), second_z) / dz**2).tocsr()
distances_mm = np.array([0.5, 1.0, 2.0, 3.0])


def follow_ions(phi, landing_level):
    """Integrate the lateral force, action and ray bunching downwards."""
    start = np.linspace(x[0], x[-1], 2 * nx - 1)
    pos = start.copy()
    vx = np.zeros_like(pos)
    action = np.zeros_like(pos)
    bunching = np.ones((nx, nz))

    def rates(spline, position, lateral):
        speed2 = entry_speed**2 - 2 * spline(position)
        down = np.sqrt(speed2 - lateral**2)
        return (lateral / down, -spline(position, 1) / down,
                speed2 / down, speed2, down)

    old = rates(CubicSpline(x, phi[:, -1]), pos, vx)
    landed = None
    for level in range(nz - 2, -1, -1):
        spline = CubicSpline(x, phi[:, level])
        trial = rates(spline, pos + dz * old[0], vx + dz * old[1])
        pos = pos + dz * (old[0] + trial[0]) / 2
        vx = vx + dz * (old[1] + trial[1]) / 2
        action = action + dz * (old[2] + trial[2]) / 2
        old = rates(spline, pos, vx)
        stretch = np.gradient(pos, start)
        if level >= landing_level:
            assert stretch.min() > 0, "ion rays cross"
        # Rays continued inside the solid wafer have no physical meaning.
        stretch = np.maximum(stretch, 0.2)
        bunching[:, level] = np.interp(
            x, pos, np.sqrt(old[3]) / (old[4] * stretch))
        if level == landing_level:
            landed = dict(x=pos.copy(), vx=vx.copy(), vz=old[4].copy(),
                          action=action.copy())
    return landed, bunching


def tilt_at_distances(landed):
    angle = np.degrees(np.arctan2(landed["vx"], landed["vz"]))
    return np.interp(-half_gap - distances_mm / debye_mm,
                     landed["x"], angle)


def solve_sheath(ring_voltage, recess_steps):
    """Solve Poisson's equation and ion rays until their density agrees."""
    on_wafer = x <= -half_gap + 1e-9
    fixed = np.zeros((nx, nz), dtype=bool)
    fixed[:, 0] = True
    fixed[:, -1] = True
    fixed[on_wafer, :recess_steps + 1] = True
    top_wafer = planar(depth_table, v_wafer) + recess_steps * dz
    top_ring = planar(depth_table, ring_voltage)
    top = top_wafer + (top_ring - top_wafer) * (1 + np.tanh(x / 10)) / 2
    phi = -np.interp(top[:, None] - z[None, :],
                     depth_table, volt_table, left=0)
    phi[:, 0] = -np.interp(x, [-half_gap, half_gap],
                           [v_wafer, ring_voltage])
    phi[:, -1] = 0
    phi[on_wafer, :recess_steps + 1] = -v_wafer
    free = np.flatnonzero(~fixed.ravel())
    held = np.flatnonzero(fixed.ravel())
    matrix = laplacian[free][:, free].tocsc()
    boundary = laplacian[free][:, held] @ phi.ravel()[held]
    bunching = np.ones((nx, nz))
    history = []
    for _ in range(6):
        values = phi.ravel()[free]
        factor = bunching.ravel()[free]
        for _ in range(20):
            speed2 = entry_speed**2 - 2 * values
            electrons = np.exp(values)
            residual = (matrix @ values + boundary - electrons
                        + factor * entry_speed / np.sqrt(speed2))
            jacobian = matrix - diags(
                electrons - factor * entry_speed * speed2**-1.5)
            step = spsolve(jacobian.tocsc(), -residual,
                           permc_spec="MMD_AT_PLUS_A")
            values = np.minimum(values + step, 0.3)
            if np.max(np.abs(step)) < 1e-4:
                break
        else:
            raise AssertionError("Poisson iteration did not converge")
        flat = phi.ravel().copy()
        flat[free] = values
        phi = flat.reshape(nx, nz)
        landed, bunching = follow_ions(phi, recess_steps)
        history.append(tilt_at_distances(landed))
    last_change = np.max(np.abs(history[-1] - history[-2]))
    assert last_change < 0.1, f"tilt still changes by {last_change} deg"
    # The action gradient and the force integration must agree on the wafer.
    wafer_part = ((landed["x"] < -half_gap - 0.15 / debye_mm)
                  & (landed["x"] > x[4]))
    gradient = np.gradient(landed["action"], landed["x"])
    mismatch = np.max(np.abs(gradient - landed["vx"])[wafer_part])
    scale = np.max(np.abs(landed["vx"]))
    assert mismatch < 0.03 * scale, f"action mismatch {mismatch / scale}"
    return phi, landed, np.array(history), last_change, mismatch / scale


flush = solve_sheath(v_ring, 0)
worn = solve_sheath(v_wafer, wear_steps)
compensated = solve_sheath(v_compensated, wear_steps)
phi_flush, ions_flush, history_flush = flush[:3]

# Far from the boundary the grid solution must match the planar integral.
planar_column = -np.interp(planar(depth_table, v_wafer) - z,
                           depth_table, volt_table, left=0)
planar_error = np.max(np.abs(phi_flush[0] - planar_column))
assert planar_error < 0.01 * v_wafer

# Contour slope and field ratio, found separately inside the sheath
ix, iz = 70, 24
field_x = -(phi_flush[ix + 1, iz] - phi_flush[ix - 1, iz]) / (2 * dx)
field_z = -(phi_flush[ix, iz + 1] - phi_flush[ix, iz - 1]) / (2 * dz)
contour_left, contour_right = [
    np.interp(phi_flush[ix, iz], phi_flush[column, :60], z[:60])
    for column in (ix - 1, ix + 1)]
contour_slope = (contour_right - contour_left) / (2 * dx)
field_ratio = field_x / abs(field_z)
assert field_x > 0
assert abs(contour_slope - field_ratio) < 0.05 * abs(field_ratio)

# Total sideways velocity across the flush boundary
area_2d = trapezoid(ions_flush["vx"], ions_flush["x"])
area_planar = planar(action_table, v_ring) - planar(action_table, v_wafer)
assert abs(area_2d / area_planar - 1) < 0.04


def child_action(voltage):
    child_thickness = (np.sqrt(2) / 3 * (2 * voltage)**0.75
                       / np.sqrt(entry_speed))
    return 3 / 5 * np.sqrt(2 * voltage) * child_thickness


area_child = child_action(v_ring) - child_action(v_wafer)
assert abs(area_child / area_2d - 1) < 0.10
mean_speed = (planar(speed_table, v_wafer)
              + planar(speed_table, v_ring)) / 2

tilt_flush = history_flush[-1]
tilt_worn = worn[2][-1]
tilt_compensated = compensated[2][-1]
assert np.all(tilt_flush[:2] > 0)
assert np.all(tilt_worn[:2] < 0)
assert abs(tilt_compensated[1]) < 0.4 * abs(tilt_worn[1])

# Effects left out, evaluated for the same example
thermal_angle = np.degrees(np.arctan(
    np.sqrt(ion_temp / (2 * wafer_volts))))
transit_ns = ((planar(time_table, v_wafer) - planar(time_table, 1.0))
              * debye_mm * 1e-3 / sound_speed * 1e9)
gas_density = pressure_mtorr * 1e-3 * const.torr / (const.k * gas_temp)
free_path_mm = 1e3 / (gas_density * cross_section_cm2 * 1e-4)
thickness_mm = thickness(v_wafer) * debye_mm
collision_percent = 100 * (1 - np.exp(-thickness_mm / free_path_mm))
field_unit = electron_temp / (debye_mm * 0.1)  # V/cm
surface_field = planar(field_table, v_wafer) * field_unit

print(f"Electron temperature: {electron_temp:.1f} eV")
print(f"Plasma density: {density * 1e-6:.1e} cm^-3")
print(f"Ion mass: {ion_mass / const.atomic_mass:.0f} u")
print(f"Entry speed / sound speed: {entry_speed:.2f}")
print(f"Debye length: {debye_mm:.4f} mm")
print(f"Wafer voltage: {wafer_volts:.0f} V")
print(f"Flush ring voltage: {ring_volts:.0f} V")
print(f"Gap width: {gap_mm:.2f} mm; ring wear: {wear_mm:.2f} mm")
print(f"Wafer sheath thickness: {thickness_mm:.3f} mm")
print(f"Flush ring sheath thickness: {thickness(v_ring)*debye_mm:.3f} mm")
print(f"Child ray, thickness coefficient: {thickness_coefficient:.4f}")
print(f"Child ray, voltage coefficient: {voltage_coefficient:.4f}")
print(f"Straight inclined planes, tilt/slope: {straight_coefficient:.4f}")
print(f"Field point, distance from wafer edge: "
      f"{(-half_gap - x[ix]) * debye_mm:.2f} mm")
print(f"Field point, height: {z[iz] * debye_mm:.2f} mm")
print(f"Lateral field there: {field_x * field_unit:.1f} V/cm")
print(f"Vertical field there: {field_z * field_unit:.1f} V/cm")
print(f"Field ratio there: {field_ratio:.4f}")
print(f"Equipotential slope there: {contour_slope:.4f}")
for label, area in (("2D rays", area_2d), ("planar action", area_planar),
                    ("Child limit", area_child)):
    print(f"Integrated v_x / mean landing speed, {label}: "
          f"{area / mean_speed * debye_mm:.4f} mm")
print(f"Sheath thickness difference, flush case: "
      f"{(thickness(v_ring)-thickness(v_wafer))*debye_mm:.4f} mm")
print(f"Compensating ring voltage: {v_compensated*electron_temp:.1f} V")
print(f"Compensating ring sheath thickness: "
      f"{thickness(v_compensated) * debye_mm:.3f} mm")
for index, distance in enumerate(distances_mm):
    print(f"Tilt {distance:.1f} mm inside edge, flush/worn/compensated: "
          f"{tilt_flush[index]:.3f} / {tilt_worn[index]:.3f} / "
          f"{tilt_compensated[index]:.3f} deg")
print(f"Hole depth: {hole_depth_nm:.0f} nm")
for label, tilt in (("flush", tilt_flush), ("worn", tilt_worn),
                    ("compensated", tilt_compensated)):
    shift = hole_depth_nm * np.tan(np.radians(tilt[1]))
    print(f"Hole-bottom shift 1 mm inside edge, {label}: {shift:.1f} nm")
print(f"Ray-bunching change in flush tilt at 1 mm: "
      f"{history_flush[-1, 1] - history_flush[0, 1]:.3f} deg")
print(f"Largest last-pass tilt change: "
      f"{max(case[3] for case in (flush, worn, compensated)):.4f} deg")
print(f"Largest action-gradient mismatch / peak v_x: "
      f"{100*max(case[4] for case in (flush, worn, compensated)):.2f} %")
print(f"Planar potential error: {planar_error * electron_temp:.2f} V")
print(f"Ion temperature: {ion_temp:.2f} eV")
print(f"Thermal angular spread (rms, one lateral axis): {thermal_angle:.3f} deg")
print(f"Gas pressure: {pressure_mtorr:.1f} mTorr at {gas_temp:.0f} K")
print(f"Collision cross section: {cross_section_cm2:.1e} cm^2")
print(f"Ion mean free path: {free_path_mm:.1f} mm")
print(f"Ions colliding in sheath: {collision_percent:.1f} %")
print(f"Ion transit time: {transit_ns:.0f} ns; pulse: {pulse_ns:.0f} ns")
print(f"Wafer radius: {wafer_radius_mm:.0f} mm")
print(f"Sheath thickness / wafer radius: "
      f"{100 * thickness_mm / wafer_radius_mm:.2f} %")
print(f"Wafer surface field: {surface_field * 1e-6:.5f} MV/cm")
print("PASS")
```

Running it gives:

```
Electron temperature: 3.0 eV
Plasma density: 3.0e+10 cm^-3
Ion mass: 40 u
Entry speed / sound speed: 1.20
Debye length: 0.0743 mm
Wafer voltage: 300 V
Flush ring voltage: 360 V
Gap width: 0.30 mm; ring wear: 0.30 mm
Wafer sheath thickness: 2.016 mm
Flush ring sheath thickness: 2.284 mm
Child ray, thickness coefficient: 0.6000
Child ray, voltage coefficient: 0.3000
Straight inclined planes, tilt/slope: 1.0000
Field point, distance from wafer edge: 0.60 mm
Field point, height: 0.90 mm
Lateral field there: 116.8 V/cm
Vertical field there: -1651.3 V/cm
Field ratio there: 0.0708
Equipotential slope there: 0.0707
Integrated v_x / mean landing speed, 2D rays: 0.2441 mm
Integrated v_x / mean landing speed, planar action: 0.2463 mm
Integrated v_x / mean landing speed, Child limit: 0.2486 mm
Sheath thickness difference, flush case: 0.2679 mm
Compensating ring voltage: 367.4 V
Compensating ring sheath thickness: 2.316 mm
Tilt 0.5 mm inside edge, flush/worn/compensated: 3.386 / -3.337 / -0.227 deg
Tilt 1.0 mm inside edge, flush/worn/compensated: 2.103 / -1.949 / -0.130 deg
Tilt 2.0 mm inside edge, flush/worn/compensated: 0.839 / -0.713 / -0.049 deg
Tilt 3.0 mm inside edge, flush/worn/compensated: 0.331 / -0.270 / -0.019 deg
Hole depth: 5000 nm
Hole-bottom shift 1 mm inside edge, flush: 183.6 nm
Hole-bottom shift 1 mm inside edge, worn: -170.1 nm
Hole-bottom shift 1 mm inside edge, compensated: -11.3 nm
Ray-bunching change in flush tilt at 1 mm: -0.057 deg
Largest last-pass tilt change: 0.0061 deg
Largest action-gradient mismatch / peak v_x: 0.34 %
Planar potential error: 0.15 V
Ion temperature: 0.05 eV
Thermal angular spread (rms, one lateral axis): 0.523 deg
Gas pressure: 5.0 mTorr at 400 K
Collision cross section: 5.0e-15 cm^2
Ion mean free path: 16.6 mm
Ions colliding in sheath: 11.5 %
Ion transit time: 121 ns; pulse: 1000 ns
Wafer radius: 150 mm
Sheath thickness / wafer radius: 1.34 %
Wafer surface field: 0.00218 MV/cm
PASS
```
